**Fast marching for resist development: one-pass solution, operation count and accuracy**

The program solves the upwind form of \(R|\nabla T|=1\), where \(T\) is the developer arrival time and \(R\) the local dissolution rate, on \(N\) nodes of spacing \(h\). It asserts that accepted times never decrease, that there are at most \(4N\) local updates, and that there are at most \(6N\log_2N\) key comparisons. The local formula is compared with a numerical root search, and the whole field with repeated sweeps over the grid; the largest gap is \(5.7\times10^{-14}\) s. For a point source in a rate linear in depth, the error against the exact time falls with observed order 0.99. In the resist example, the clearing time approaches the quadrature value of 3.0163 s, and the line width at depth 150 nm, in a slowly dissolving layer where the line is locally near its widest, falls from 70.7 to 66.5 nm as \(h\) goes from 6 to 0.75 nm. Comparisons stay near \(1.04\,N\log_2N\) on all four grids. On the 3 nm grid, a single pass in depth order is late by up to 7.3 s at nodes reached within 60 s. On the 1.5 nm grid, the modelled bake reduces the summed outward movement of the sidewall below 30 nm depth from 70 to 43 nm.

## Numerical check

```python
# Result under test: fast marching solves the first-order upwind form of
#     R |grad T| = 1,   T = 0 on the top surface of the resist,
# in one pass, accepting nodes in order of increasing arrival time T, with
# at most 4 N local updates and 6 N log2(N) key comparisons on N nodes (2D).
# Symbols: R dissolution rate, h grid spacing, s = h/R time to cross a cell,
# x lateral position, z depth, e exposed fraction, sigma bake diffusion length
# (sigma^2 = 2 D t). Lengths in nm and times in s in the resist example.
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

INF = math.inf


def local_update(a, b, s):
    """Root u of (u-a)_+^2 + (u-b)_+^2 = s^2."""
    if abs(a - b) >= s:
        return min(a, b) + s
    return 0.5 * (a + b + math.sqrt(2 * s * s - (a - b) ** 2))


def fast_march(rate, h, start):
    """start: fixed times at source nodes, infinity at all other nodes."""
    nx, nz = rate.shape
    w = nz + 2
    cross = np.pad(h / rate, 1, constant_values=1.0).ravel().tolist()
    key = np.pad(start, 1, constant_values=INF).ravel().tolist()
    border = np.pad(np.zeros((nx, nz), bool), 1, constant_values=True)
    closed = border.ravel().tolist()      # border, source or accepted
    final = [INF] * len(key)              # finite only once accepted
    place = [-1] * len(key)               # position in heap
    heap, order = [], []
    comparisons = updates = peak = 0

    def sift_up(p):
        nonlocal comparisons
        i, kp = place[p], key[p]
        while i > 0:
            parent = (i - 1) >> 1
            q = heap[parent]
            comparisons += 1
            if key[q] <= kp:
                break
            heap[i] = q
            place[q] = i
            i = parent
        heap[i] = p
        place[p] = i

    def sift_down(p):
        nonlocal comparisons
        i, kp, n = 0, key[p], len(heap)
        while 2 * i + 1 < n:
            c = 2 * i + 1
            if c + 1 < n:
                comparisons += 1
                if key[heap[c + 1]] < key[heap[c]]:
                    c += 1
            q = heap[c]
            comparisons += 1
            if kp <= key[q]:
                break
            heap[i] = q
            place[q] = i
            i = c
        heap[i] = p
        place[p] = i

    def insert(p):
        place[p] = len(heap)
        heap.append(p)
        sift_up(p)

    for p in range(len(key)):
        if key[p] < INF:
            closed[p] = True
            insert(p)
    while heap:
        peak = max(peak, len(heap))
        p = heap[0]
        last = heap.pop()
        if heap:
            sift_down(last)
        final[p] = key[p]
        closed[p] = True
        order.append(key[p])
        for q in (p - w, p + w, p - 1, p + 1):
            if closed[q]:
                continue
            updates += 1
            u = local_update(min(final[q - w], final[q + w]),
                             min(final[q - 1], final[q + 1]), cross[q])
            if u < key[q]:
                key[q] = u
                if place[q] < 0:
                    insert(q)
                else:
                    sift_up(q)
    n_nodes = nx * nz
    assert len(order) == n_nodes
    assert np.all(np.diff(order) >= 0)
    assert updates <= 4 * n_nodes
    assert comparisons <= 6 * n_nodes * math.log2(n_nodes)
    times = np.array(final).reshape(nx + 2, w)[1:-1, 1:-1]
    return times, dict(nodes=n_nodes, comparisons=comparisons,
                       updates=updates, peak=peak)


# --- local update: root, causality and monotonicity ---------------------
rng = np.random.default_rng(4)
for a, b, s in rng.uniform(0.05, 1.0, (300, 3)):
    def upwind(u):
        return max(u - a, 0) ** 2 + max(u - b, 0) ** 2 - s * s
    u = local_update(a, b, s)
    root = brentq(upwind, min(a, b), min(a, b) + 1.5 * s, xtol=1e-14)
    assert abs(u - root) < 1e-10
    assert all(u > v or upwind(u + 1e-9) > 0 and v >= u for v in (a, b))
    d = 1e-6
    slope_a = (local_update(a + d, b, s) - local_update(a - d, b, s)) / (2*d)
    slope_b = (local_update(a, b + d, s) - local_update(a, b - d, s)) / (2*d)
    assert -1e-6 < slope_a < 1 + 1e-6 and -1e-6 < slope_b < 1 + 1e-6
    assert abs(slope_a + slope_b - 1) < 1e-5

# --- accuracy: point source in a rate linear in depth ---------------------
v0, grad = 1.0, 2.0


def exact_time(x, z):
    return np.arccosh(1 + grad**2 * (x*x + z*z)
                      / (2 * v0 * (v0 + grad * z))) / grad


for x, z in rng.uniform(0.2, 1.0, (20, 2)):
    d = 1e-5
    tx = (exact_time(x + d, z) - exact_time(x - d, z)) / (2 * d)
    tz = (exact_time(x, z + d) - exact_time(x, z - d)) / (2 * d)
    assert abs((v0 + grad * z) * math.hypot(tx, tz) - 1) < 1e-6

point_errors = []
for cells in (40, 80, 160):
    axis = np.linspace(0, 1, cells + 1)
    X, Z = np.meshgrid(axis, axis, indexing="ij")
    truth = exact_time(X, Z)
    start = np.where(np.hypot(X, Z) <= 0.2 + 1e-12, truth, INF)
    T, _ = fast_march(v0 + grad * Z, 1 / cells, start)
    point_errors.append(np.abs(T - truth).max())
observed_order = math.log2(point_errors[1] / point_errors[2])
assert 0.75 < observed_order < 1.25

# --- resist model ---------------------------------------------------------
pitch, thickness, wave_period = 360.0, 270.0, 60.0
mean_e, lateral_e, standing = 0.45, 0.35, 0.20
r_max, r_min, a0, power = 100.0, 0.1, 0.05, 5
sigma_bake, t_dev = 10.0, 60.0
kx, kz = 2 * math.pi / pitch, 2 * math.pi / wave_period


def exposed(x, z, sigma):
    damp_x = math.exp(-(kx * sigma) ** 2 / 2)
    damp_z = math.exp(-(kz * sigma) ** 2 / 2)
    return ((mean_e + lateral_e * damp_x * np.cos(kx * x))
            * (1 + standing * damp_z * np.cos(kz * z)))


def dissolution(x, z, sigma):
    en = exposed(x, z, sigma) ** power
    return r_min + r_max * (a0 + 1) * en / (a0 + en)


# bake: compare with direct Gaussian spreading of the unbaked image,
# reflected at top and bottom (no flux through either face)
nodes, weights = np.polynomial.hermite.hermgauss(60)
shift = math.sqrt(2) * sigma_bake * nodes
W = np.outer(weights, weights) / math.pi
for x, z in ((0.0, 0.0), (70.0, 33.0), (150.0, 265.0)):
    zz = np.abs(z + shift)
    zz = np.where(zz > thickness, 2 * thickness - zz, zz)
    spread = np.sum(W * exposed((x + shift)[:, None], zz[None, :], 0.0))
    assert abs(spread - exposed(x, z, sigma_bake)) < 1e-10


def resist_grid(h, sigma):
    xs = np.linspace(0, pitch / 2, round(pitch / 2 / h) + 1)
    zs = np.linspace(0, thickness, round(thickness / h) + 1)
    rate = dissolution(xs[:, None], zs[None, :], sigma)
    start = np.full(rate.shape, INF)
    start[:, 0] = 0.0
    return xs, zs, rate, start


def edge_positions(T, xs):
    return np.array([np.interp(t_dev, T[:, j], xs) for j in range(T.shape[1])])


def widening(edge, zs):
    """Total outward movement of the space edge with depth, below 30 nm."""
    return np.maximum(np.diff(edge[zs >= 30.0 - 1e-9]), 0).sum()


clear_exact = quad(lambda z: 1 / dissolution(0.0, z, sigma_bake),
                   0, thickness, limit=300, epsabs=1e-11)[0]
runs = {}
for h in (6.0, 3.0, 1.5, 0.75):
    xs, zs, rate, start = resist_grid(h, sigma_bake)
    T, stats = fast_march(rate, h, start)
    assert np.diff(T, axis=0).min() > -1e-10      # later toward the dark side
    below = zs >= 30.0 - 1e-9
    assert T[-1, below].min() > t_dev             # a line remains
    edge = edge_positions(T, xs)
    mid = round(150.0 / h)
    runs[h] = dict(T=T, rate=rate, xs=xs, zs=zs, stats=stats, edge=edge,
                   clear=T[0, -1], mid=pitch - 2 * edge[mid],
                   bottom=pitch - 2 * edge[-1])
hs = list(runs)
per_node = [runs[h]["stats"]["comparisons"] / runs[h]["stats"]["nodes"]
            for h in hs]
assert all(later > earlier for earlier, later in zip(per_node, per_node[1:]))
clear_err = [runs[h]["clear"] - clear_exact for h in hs]
assert 1.8 < clear_err[1] / clear_err[2] < 2.2
assert 1.8 < clear_err[2] / clear_err[3] < 2.2
for name in ("mid", "bottom"):
    first = abs(runs[3.0][name] - runs[1.5][name])
    second = abs(runs[1.5][name] - runs[0.75][name])
    assert second < first


# --- same discrete equations by repeated sweeps over the whole grid -------
def sweep_solution(rate, h):
    big = 1e12
    s = h / rate
    T = np.full(rate.shape, big)
    T[:, 0] = 0.0
    for count in range(1, 5001):
        P = np.pad(T, 1, constant_values=big)
        a = np.minimum(P[:-2, 1:-1], P[2:, 1:-1])
        b = np.minimum(P[1:-1, :-2], P[1:-1, 2:])
        two = 0.5 * (a + b + np.sqrt(np.maximum(2*s*s - (a - b)**2, 0)))
        new = np.where(np.abs(a - b) >= s, np.minimum(a, b) + s, two)
        new = np.minimum(T, new)
        if np.array_equal(new, T):
            return T, count
        T = new
    raise AssertionError("sweeps did not settle")


sweeps, sweep_gap = {}, 0.0
for h in (6.0, 3.0):
    S, sweeps[h] = sweep_solution(runs[h]["rate"], h)
    sweep_gap = max(sweep_gap, np.abs(S - runs[h]["T"]).max())
assert sweep_gap < 1e-8
assert sweeps[3.0] / sweeps[6.0] > 1.6

# --- wrong order: one pass by depth, then by x ----------------------------
T3, rate3 = runs[3.0]["T"], runs[3.0]["rate"]
by_depth = np.full(T3.shape, INF)
by_depth[:, 0] = 0.0
for j in range(1, T3.shape[1]):
    for i in range(T3.shape[0]):
        left = by_depth[i - 1, j] if i else INF
        by_depth[i, j] = local_update(left, by_depth[i, j - 1],
                                      3.0 / rate3[i, j])
excess = np.where(T3 <= t_dev, by_depth - T3, 0.0)
assert excess.min() > -1e-9 and excess.max() > 0.1

# --- effect of the bake on the sidewall -----------------------------------
xs, zs, rate, start = resist_grid(1.5, 0.0)
T_raw, _ = fast_march(rate, 1.5, start)
assert T_raw[-1, zs >= 30.0 - 1e-9].min() > t_dev
ripple_raw = widening(edge_positions(T_raw, xs), zs)
ripple_bake = widening(runs[1.5]["edge"], runs[1.5]["zs"])
assert ripple_bake < ripple_raw

# --- one local update in full ---------------------------------------------
T6, rate6, j = runs[6.0]["T"], runs[6.0]["rate"], 25
choices = []
for i in range(1, T6.shape[0] - 1):
    a = min(T6[i - 1, j], T6[i + 1, j])
    b = min(T6[i, j - 1], T6[i, j + 1])
    choices.append((abs(a - b) * rate6[i, j] / 6.0, i, a, b))
ratio, i, a, b = min(choices)
s, u = 6.0 / rate6[i, j], T6[i, j]
assert ratio < 1
assert abs((u - a)**2 + (u - b)**2 - s*s) < 1e-9 * max(1, s*s)

# --- output ---------------------------------------------------------------
print(f"pitch {pitch:.0f} nm, thickness {thickness:.0f} nm, "
      f"standing-wave period {wave_period:.0f} nm")
print(f"exposed fraction: mean {mean_e}, lateral {lateral_e}, "
      f"standing-wave part {standing}")
print(f"Rmax {r_max} nm/s, Rmin {r_min} nm/s, a0 {a0}, n {power}")
print(f"bake length sigma {sigma_bake} nm, development time {t_dev} s")
print(f"bake factors: lateral {math.exp(-(kx*sigma_bake)**2/2):.4f}, "
      f"standing wave {math.exp(-(kz*sigma_bake)**2/2):.4f}")
for x in (0.0, pitch / 2):
    print(f"rate at x={x:.0f} nm: top {dissolution(x, 0.0, sigma_bake):.4f}, "
          f"bottom {dissolution(x, thickness, sigma_bake):.4f} nm/s")
print(f"local update at x={6*i} nm, z={6*j} nm, h=6 nm: "
      f"R={rate6[i, j]:.5f} nm/s")
print(f"  a={a:.5f} s, b={b:.5f} s, s={s:.5f} s, u={u:.5f} s")
for h, c in zip(hs, per_node):
    st = runs[h]["stats"]
    print(f"h={h} nm: N={st['nodes']}, updates={st['updates']}, "
          f"comparisons={st['comparisons']}, largest heap={st['peak']}")
    print(f"  comparisons/N={c:.3f}, comparisons/(N log2 N)="
          f"{c/math.log2(st['nodes']):.4f}")
print(f"whole-grid sweeps: {sweeps[6.0]} at h=6 nm, {sweeps[3.0]} at h=3 nm")
print(f"largest gap, sweeps against fast marching: {sweep_gap:.1e} s")
print("point-source max errors, 40/80/160 cells (dimensionless): "
      + ", ".join(f"{err:.6f}" for err in point_errors))
print(f"observed order of accuracy: {observed_order:.3f}")
print(f"bottom clearing time at x=0 by quadrature: {clear_exact:.6f} s")
for h, err in zip(hs, clear_err):
    r = runs[h]
    print(f"h={h} nm: clearing time {r['clear']:.6f} s (error {err:.6f} s)")
    print(f"  line width: z=150 nm {r['mid']:.3f} nm, "
          f"bottom {r['bottom']:.3f} nm")
print(f"depth-order pass, h=3 nm: largest excess time {excess.max():.3f} s "
      f"where T <= {t_dev:.0f} s")
print(f"summed outward edge movement below z=30 nm, h=1.5 nm: "
      f"no bake {ripple_raw:.3f} nm, bake {ripple_bake:.3f} nm")
print("all assertions hold")
```

Running it gives:

```
pitch 360 nm, thickness 270 nm, standing-wave period 60 nm
exposed fraction: mean 0.45, lateral 0.35, standing-wave part 0.2
Rmax 100.0 nm/s, Rmin 0.1 nm/s, a0 0.05, n 5
bake length sigma 10.0 nm, development time 60.0 s
bake factors: lateral 0.9849, standing wave 0.5779
rate at x=0 nm: top 96.3166, bottom 81.4004 nm/s
rate at x=180 nm: top 0.1469, bottom 0.1147 nm/s
local update at x=72 nm, z=150 nm, h=6 nm: R=38.54835 nm/s
  a=2.03160 s, b=2.02427 s, s=0.15565 s, u=2.13793 s
h=6.0 nm: N=1426, updates=2745, comparisons=15606, largest heap=60
  comparisons/N=10.944, comparisons/(N log2 N)=1.0445
h=3.0 nm: N=5551, updates=10890, comparisons=72154, largest heap=119
  comparisons/N=12.998, comparisons/(N log2 N)=1.0450
h=1.5 nm: N=21901, updates=43380, comparisons=329418, largest heap=238
  comparisons/N=15.041, comparisons/(N log2 N)=1.0432
h=0.75 nm: N=87001, updates=173160, comparisons=1481674, largest heap=474
  comparisons/N=17.031, comparisons/(N log2 N)=1.0379
whole-grid sweeps: 76 at h=6 nm, 151 at h=3 nm
largest gap, sweeps against fast marching: 5.7e-14 s
point-source max errors, 40/80/160 cells (dimensionless): 0.007484, 0.003786, 0.001903
observed order of accuracy: 0.992
bottom clearing time at x=0 by quadrature: 3.016254 s
h=6.0 nm: clearing time 3.021962 s (error 0.005708 s)
  line width: z=150 nm 70.733 nm, bottom 71.294 nm
h=3.0 nm: clearing time 3.019108 s (error 0.002854 s)
  line width: z=150 nm 68.334 nm, bottom 68.976 nm
h=1.5 nm: clearing time 3.017681 s (error 0.001427 s)
  line width: z=150 nm 67.088 nm, bottom 67.723 nm
h=0.75 nm: clearing time 3.016967 s (error 0.000713 s)
  line width: z=150 nm 66.493 nm, bottom 67.124 nm
depth-order pass, h=3 nm: largest excess time 7.320 s where T <= 60 s
summed outward edge movement below z=30 nm, h=1.5 nm: no bake 69.636 nm, bake 43.347 nm
all assertions hold
```
